# How Core–Rydberg Direct and Exchange Slater Integrals Scale with n*: test program

```python
"""Scaling of Slater integrals between a compact core orbital and a Rydberg orbital.

Result under test (hartree atomic units, ion charge Z, nu = Z/sqrt(-2E)):
    G^k(core, nl) -> g_k / nu^3          (exchange)
    F^0(core, nl) -> Z / nu^2 + b / nu^3 (direct monopole)
g_k and b are integrals over the zero-energy orbital f(r), where
P_nl(r) -> nu^(-3/2) f(r) at fixed r.  mu is the threshold quantum defect modulo 1.
Rydberg orbitals: Numerov matrix eigenproblem on a logarithmic grid.
Zero-energy orbitals: separate Runge-Kutta integration matched to Bessel functions.
"""
import numpy as np
from scipy.constants import value
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import jv, jvp, yv, yvp

STEP = 0.002
LOG_START = np.log(1e-8)


def log_grid(r_max):
    count = int((np.log(r_max) - LOG_START) / STEP) + 1
    return np.exp(LOG_START + STEP * np.arange(count))


def integrate(values, r):
    return np.sum(values * r) * STEP


def rydberg_orbital(potential, l, charge, nu_guess):
    """Normalised bound orbital whose energy is nearest to the guess."""
    r = log_grid((3.6 * nu_guess**2 + 30 * nu_guess) / charge)
    weight = 2 * r**2
    static = (l + 0.5)**2 + weight * potential(r)
    c = STEP**2 / 12
    energy = -charge**2 / (2 * nu_guess**2)
    phi = 1 / r
    phi /= np.sqrt(np.sum(weight * phi**2))
    for iteration in range(9):
        curvature = static - energy * weight
        off = 1 - c * curvature
        diagonal = -2 - 10 * c * curvature
        source = weight * phi
        right = 10 * source
        right[1:] += source[:-1]
        right[:-1] += source[1:]
        new = solve_banded((1, 1), np.array([off, diagonal, off]), -c * right)
        gap = np.sum(weight * phi**2) / np.sum(weight * phi * new)
        phi = new / np.sqrt(np.sum(weight * new**2))
        if iteration >= 5:
            energy += gap
    orbital = phi * np.sqrt(r)
    orbital /= np.sqrt(integrate(orbital**2, r))
    return r, orbital, charge / np.sqrt(-2 * energy)


def threshold_orbital(potential, l, charge):
    """Zero-energy orbital f(r) with Coulomb amplitude, and defect mu."""
    r = log_grid(40.0)
    t = LOG_START + STEP * np.arange(len(r))

    def equation(s, y):
        radius = np.exp(s)
        return [y[1], ((l + 0.5)**2 + 2 * radius**2 * potential(radius)) * y[0]]

    solution = solve_ivp(equation, (t[0], t[-1]), [1.0, l + 0.5], t_eval=t,
                         method="DOP853", rtol=1e-10, atol=1e-10)
    assert solution.success
    phi, dphi = solution.y
    p = np.sqrt(r) * phi
    root = np.sqrt(r[-1])
    slope = (phi[-1] / 2 + dphi[-1]) / root
    order = 2 * l + 1
    x = np.sqrt(8 * charge * r[-1])
    k = np.sqrt(2 * charge)
    reg = root * jv(order, x)
    dreg = jv(order, x) / (2 * root) + k * jvp(order, x)
    irr = root * yv(order, x)
    dirr = yv(order, x) / (2 * root) + k * yvp(order, x)
    a = np.pi * (p[-1] * dirr - slope * irr)
    b = np.pi * (reg * slope - dreg * p[-1])
    return r, np.sqrt(2) * charge * p / np.hypot(a, b), np.arctan(-b / a) / np.pi


def slater(k, r, density_1, density_2):
    a = density_1 * r * STEP
    b = density_2 * r * STEP

    def inner(m):
        s = m * r**k
        return np.cumsum(s) - s / 2

    return np.sum((a * inner(b) + b * inner(a)) / r**(k + 1))


def screening_deficit(core, r):
    """D(r) = 1/r minus the potential of the core electron's charge."""
    rho = core**2 * r * STEP
    outside = np.cumsum(rho[::-1])[::-1]
    outside_inverse = np.cumsum((rho / r)[::-1])[::-1]
    return outside / r - outside_inverse


def direct_coefficient(potential, charge, core, f, r):
    short = potential(r) + charge / r
    virial = 2 * short + np.gradient(short, STEP)
    return integrate(f**2 * (virial / charge - screening_deficit(core, r)), r)


def extrapolate(nu, values):
    """Limit of c + d/nu^2 from the last two entries."""
    s1, s2 = nu[-2]**2, nu[-1]**2
    return (s2 * values[-1] - s1 * values[-2]) / (s2 - s1)


def exponent(nu, values):
    return np.log(values[-1] / values[-2]) / np.log(nu[-1] / nu[-2])


def core_1s(r, zeta):
    return 2 * zeta**1.5 * r * np.exp(-zeta * r)


def core_2p(r):
    p = r**2 * np.exp(-3 * r)
    return p / np.sqrt(integrate(p**2, r))


def helium_static(r):
    return -1 / r - np.exp(-4 * r) * (2 + 1 / r)


def model_ion(r):
    return -(2 + 8 * np.exp(-r)) / r


def closed_estimate(zeta):
    return 28 * zeta**3 / (3 * (zeta + 0.5)**7)


# Eigenvalue solver against exact hydrogen values
r, p, nu = rydberg_orbital(lambda s: -1 / s, 1, 1, 10.1)
assert abs(nu - 10) < 1e-5
assert abs(integrate(p**2 / r, r) - 0.01) < 1e-7

# Phase from r to the outer turning point: pi*nu - sqrt(8 Z r)
phase = quad(lambda s: np.sqrt(max(4 / s - 4 / 50**2, 0.0)), 5, 2500, limit=300)[0]
assert abs(phase - (50 * np.pi - np.sqrt(80))) < 0.005

# Angular factor of G^1 in the 1s-np exchange energy, by direct quadrature
u, w = np.polynomial.legendre.leggauss(6)
azimuth = 2 * np.pi * np.arange(8) / 8
u1, u2, az = np.meshgrid(u, u, azimuth, indexing="ij")
cos_angle = u1 * u2 + np.sqrt((1 - u1**2) * (1 - u2**2)) * np.cos(az)
weights = w[:, None, None] * w[None, :, None] / 4 / 8
angular = np.sum(weights * 3 * u1 * u2 * cos_angle)
assert abs(angular - 1 / 3) < 1e-12

# Closed estimate: its integral, and its quality against the Bessel orbital
r = log_grid(40.0)
simple = (2 / 3) * r**2 * np.exp(-r / 2)
bessel = np.sqrt(2 * r) * jv(3, np.sqrt(8 * r))
product = core_1s(r, 2.0) * simple
assert abs(slater(1, r, product, product) / closed_estimate(2.0) - 1) < 1e-5
bessel_g = {}
for zeta in (2.0, 8.0):
    product = core_1s(r, zeta) * bessel
    bessel_g[zeta] = slater(1, r, product, product)
assert abs(closed_estimate(8.0) / bessel_g[8.0] - 1) < 0.03
assert abs(closed_estimate(2.0) / bessel_g[2.0] - 1) < 0.30

# Helium 1s np: static potential really is that of nucleus plus 1s electron
deficit = screening_deficit(core_1s(r, 2.0), r)
assert np.max(np.abs(r * (-1 / r - deficit - helium_static(r)))) < 1e-5

r0, f, mu = threshold_orbital(helium_static, 1, 1)
product = core_1s(r0, 2.0) * f
g_he = slater(1, r0, product, product)
b_he = direct_coefficient(helium_static, 1, core_1s(r0, 2.0), f, r0)
levels = [2, 3, 5, 10, 20, 40]
nus, direct, exchange, inside = [], [], [], []
for n in levels:
    r, p, nu = rydberg_orbital(helium_static, 1, 1, n - mu)
    visible = p[np.abs(p) > 1e-7 * np.max(np.abs(p))]
    assert np.sum(visible[1:] * visible[:-1] < 0) == n - 2
    core = core_1s(r, 2.0)
    nus.append(nu)
    direct.append(slater(0, r, core**2, p**2))
    exchange.append(slater(1, r, core * p, core * p))
    inside.append(integrate(np.where(r < 2, p**2, 0), r))
nus, direct, exchange, inside = map(np.array, (nus, direct, exchange, inside))
defects = np.array(levels) - nus
assert abs(extrapolate(nus, defects) - mu) < 1e-4
assert abs(extrapolate(nus, exchange * nus**3) / g_he - 1) < 1e-3
b_series = extrapolate(nus, (direct - 1 / nus**2) * nus**3)
assert abs(b_series - b_he) < 1e-4 + 1e-3 * abs(b_he)
assert abs(exponent(nus, exchange) + 3) < 0.02
assert abs(exponent(nus, direct) + 2) < 0.01
assert abs(exponent(nus, inside) + 3) < 0.03

# Model ion with Z = 2 and a large quantum defect: ns with a 2p-like core
r0, f, mu_ion = threshold_orbital(model_ion, 0, 2)
core = core_2p(r0)
g_ion = slater(1, r0, core * f, core * f)
b_ion = direct_coefficient(model_ion, 2, core, f, r0)
nu_i, direct_i, exchange_i, shift_i = [], [], [], []
for m in (20, 40):
    r, p, nu = rydberg_orbital(model_ion, 0, 2, m - mu_ion)
    core = core_2p(r)
    nu_i.append(nu)
    direct_i.append(slater(0, r, core**2, p**2))
    exchange_i.append(slater(1, r, core * p, core * p))
    shift_i.append(nu + mu_ion - round(nu + mu_ion))
nu_i, direct_i, exchange_i = map(np.array, (nu_i, direct_i, exchange_i))
assert abs(extrapolate(nu_i, shift_i)) < 1e-4
g_ion_series = extrapolate(nu_i, exchange_i * nu_i**3)
assert abs(g_ion_series / g_ion - 1) < 1e-3
b_ion_series = extrapolate(nu_i, (direct_i - 2 / nu_i**2) * nu_i**3)
assert abs(b_ion_series - b_ion) < 1e-4 + 1e-3 * abs(b_ion)

# Direct quadrupole integral F^2(2p, np) of the same ion
mu_p = threshold_orbital(model_ion, 1, 2)[2]
nu_p, quadrupole = [], []
for m in (20, 40):
    r, p, nu = rydberg_orbital(model_ion, 1, 2, m - mu_p)
    nu_p.append(nu)
    quadrupole.append(slater(2, r, core_2p(r)**2, p**2))
assert abs(exponent(nu_p, quadrupole) + 3) < 0.03

print("Helium 1s np, He+ 1s core with exponent 2 (1/bohr)")
for i, n in enumerate(levels):
    print(f"n={n}: n*={nus[i]:.5f}  F0={direct[i]:.5e} Eh  G1={exchange[i]:.4e} Eh")
for i, n in enumerate(levels):
    print(f"n={n}: n*^2 F0={direct[i]*nus[i]**2:.5f} Eh"
          f"  n*^3 G1={exchange[i]*nus[i]**3:.5f} Eh")
for i, n in enumerate(levels):
    print(f"n={n}: G1/F0={exchange[i]/direct[i]:.5f} (no unit)"
          f"  P(r<2 bohr)={inside[i]:.3e} (no unit)")
print(f"local exponent of F0, n=20 to 40: {exponent(nus, direct):.4f}")
print(f"local exponent of G1, n=20 to 40: {exponent(nus, exchange):.4f}")
print(f"local exponent of P(r<2 bohr), n=20 to 40: {exponent(nus, inside):.4f}")
print(f"threshold defect mu of np: {mu:.5f} (no unit)")
print(f"g_1 from zero-energy orbital: {g_he:.5f} Eh")
print(f"g_1 extrapolated from levels: {extrapolate(nus, exchange*nus**3):.5f} Eh")
print(f"b from zero-energy orbital: {b_he:.5f} Eh")
print(f"b extrapolated from levels: {b_series:.5f} Eh")
print(f"g_1 closed estimate, zeta=2: {closed_estimate(2.0):.5f} Eh")
print(f"g_1 pure Coulomb orbital, zeta=2: {bessel_g[2.0]:.5f} Eh")
print(f"g_1 closed estimate, zeta=8: {closed_estimate(8.0):.4e} Eh")
print(f"g_1 pure Coulomb orbital, zeta=8: {bessel_g[8.0]:.4e} Eh")
print(f"closed estimate / helium g_1: {closed_estimate(2.0)/g_he:.3f} (no unit)")
print(f"angular factor of G1: {angular:.6f} (no unit)")
to_ghz = value("hartree-hertz relationship") / 1e9
i20 = levels.index(20)
splitting = 2 * angular * exchange[i20]
print(f"n=20 splitting 2 G1/3: {splitting:.4e} Eh = {splitting*to_ghz:.2f} GHz")
print(f"n=20 F0: {direct[i20]:.5e} Eh = {direct[i20]*to_ghz:.0f} GHz")
print("Model ion, Z=2, V=-(2+8exp(-r))/r, core r^2 exp(-3r)")
print(f"ns threshold defect modulo 1: {mu_ion:.5f} (no unit)")
print(f"n* of the two ns levels: {nu_i[0]:.5f}, {nu_i[1]:.5f} (no unit)")
print(f"g_1(2p,ns) zero-energy: {g_ion:.5f} Eh, extrapolated from levels: {g_ion_series:.5f} Eh")
print(f"b(2p,ns) zero-energy: {b_ion:.5f} Eh, extrapolated from levels: {b_ion_series:.5f} Eh")
print(f"local exponent of F2(2p,np): {exponent(nu_p, quadrupole):.4f}")
print("checks complete")
```

Printed output:

```
Helium 1s np, He+ 1s core with exponent 2 (1/bohr)
n=2: n*=1.99089  F0=2.53474e-01 Eh  G1=1.2957e-02 Eh
n=3: n*=2.98955  F0=1.12266e-01 Eh  G1=4.1778e-03 Eh
n=5: n*=4.98890  F0=4.02617e-02 Eh  G1=9.3127e-04 Eh
n=10: n*=9.98863  F0=1.00333e-02 Eh  G1=1.1758e-04 Eh
n=20: n*=19.98857  F0=2.50418e-03 Eh  G1=1.4718e-05 Eh
n=40: n*=39.98855  F0=6.25522e-04 Eh  G1=1.8396e-06 Eh
n=2: n*^2 F0=1.00469 Eh  n*^3 G1=0.10225 Eh
n=3: n*^2 F0=1.00337 Eh  n*^3 G1=0.11163 Eh
n=5: n*^2 F0=1.00208 Eh  n*^3 G1=0.11564 Eh
n=10: n*^2 F0=1.00105 Eh  n*^3 G1=0.11717 Eh
n=20: n*^2 F0=1.00053 Eh  n*^3 G1=0.11754 Eh
n=40: n*^2 F0=1.00026 Eh  n*^3 G1=0.11764 Eh
n=2: G1/F0=0.05112 (no unit)  P(r<2 bohr)=5.725e-02 (no unit)
n=3: G1/F0=0.03721 (no unit)  P(r<2 bohr)=1.832e-02 (no unit)
n=5: G1/F0=0.02313 (no unit)  P(r<2 bohr)=4.064e-03 (no unit)
n=10: G1/F0=0.01172 (no unit)  P(r<2 bohr)=5.119e-04 (no unit)
n=20: G1/F0=0.00588 (no unit)  P(r<2 bohr)=6.404e-05 (no unit)
n=40: G1/F0=0.00294 (no unit)  P(r<2 bohr)=8.004e-06 (no unit)
local exponent of F0, n=20 to 40: -2.0004
local exponent of G1, n=20 to 40: -2.9989
local exponent of P(r<2 bohr), n=20 to 40: -2.9991
threshold defect mu of np: 0.01146 (no unit)
g_1 from zero-energy orbital: 0.11767 Eh
g_1 extrapolated from levels: 0.11767 Eh
b from zero-energy orbital: 0.01051 Eh
b extrapolated from levels: 0.01051 Eh
g_1 closed estimate, zeta=2: 0.12233 Eh
g_1 pure Coulomb orbital, zeta=2: 0.10543 Eh
g_1 closed estimate, zeta=8: 1.4906e-03 Eh
g_1 pure Coulomb orbital, zeta=8: 1.4744e-03 Eh
closed estimate / helium g_1: 1.040 (no unit)
angular factor of G1: 0.333333 (no unit)
n=20 splitting 2 G1/3: 9.8122e-06 Eh = 64.56 GHz
n=20 F0: 2.50418e-03 Eh = 16477 GHz
Model ion, Z=2, V=-(2+8exp(-r))/r, core r^2 exp(-3r)
ns threshold defect modulo 1: -0.46095 (no unit)
n* of the two ns levels: 20.46017, 40.46075 (no unit)
g_1(2p,ns) zero-energy: 0.12249 Eh, extrapolated from levels: 0.12249 Eh
b(2p,ns) zero-energy: -1.18479 Eh, extrapolated from levels: -1.18478 Eh
local exponent of F2(2p,np): -3.0032
checks complete
```
